# Static Screening in Doped GaAs from the Thomas-Fermi to Debye Limits

## Problem

The conduction electrons of an n-type semiconductor have density \(n\), effective mass \(m\) and temperature \(T\). They move in a medium of dielectric constant \(\kappa\), over a uniform positive background of fixed, fully ionized donors. The band is parabolic, with two spin states for each wavevector. Interactions enter through the average electrostatic potential; exchange and correlation are neglected until the second variation. Hartree atomic units are used with \(k_B=1\), so a temperature in a formula is an energy. The electron charge is \(-1\).

**(a)** A weak, static, slowly varying external charge is introduced. Show that its potential is screened with a wavevector \(q_s\) fixed by \((\partial n/\partial\mu)_T\), and find the potential of a point charge \(Z\).

**(b)** Express \(\partial n/\partial\mu\) through integrals over the Fermi function.

**(c)** Find \(q_s^2\) at fixed \(n\) for very low and very high temperature, with the first correction in each case.

**(d)** Does \(q_s^2\) lie between the two limiting formulas at intermediate temperatures? Does it vary steadily with \(T\)?

**(e)** Evaluate \(q_s^2\) and \(1/q_s\) for GaAs with \(n=10^{17}\ \mathrm{cm^{-3}}\) from 4 to 300 K. GaAs has \(m\) about 0.067 and \(\kappa\) about 13; take \(m=0.067\) and \(\kappa=12.9\) as model inputs independent of temperature.

## Hints

1. In equilibrium the sum of the local chemical potential and the electrostatic energy of an electron is the same everywhere.
2. The Fermi function depends on \(E-\mu\), so a derivative with respect to \(\mu\) can be turned into one with respect to \(E\). Then integrate by parts.
3. The chemical potential moves when \(T\) changes at fixed \(n\). This shift contributes to the cold correction at the same order as the thermal smearing.
4. For (d), compare two occupation functions that hold the same number of electrons. Ask where each is the larger, and which energies carry more weight in \(\partial n/\partial\mu\).
5. For (e), first find \(\mu/T\) from the density. Everything else follows from it.

## Solution

### (a) From local equilibrium to a screened potential

Let \(\phi(\mathbf r)\) be the total electrostatic potential. An electron has potential energy \(-\phi\). If \(\phi\) varies slowly, each small region is a uniform gas with its own chemical potential \(\mu_{\rm loc}\), and equilibrium requires

\[
\mu_{\rm loc}(\mathbf r)-\phi(\mathbf r)=\mu .
\]

Hence \(\mu_{\rm loc}=\mu+\phi\), and for weak \(\phi\) the density changes by

\[
\delta n=n(\mu+\phi)-n(\mu)\simeq\left(\frac{\partial n}{\partial\mu}\right)_T\phi .
\]

A positive potential attracts electrons, as it should. The extra electrons carry charge density \(-\delta n\), so Poisson's equation reads

\[
\nabla^2\phi=-\frac{4\pi}{\kappa}(\rho_{\rm ext}-\delta n).
\]

Moving the induced term to the left gives

\[
(\nabla^2-q_s^2)\phi=-\frac{4\pi}{\kappa}\rho_{\rm ext},\qquad
q_s^2=\frac{4\pi}{\kappa}\left(\frac{\partial n}{\partial\mu}\right)_T .
\]

The form \(4\pi\,\partial n/\partial\mu\) is the case \(\kappa=1\). In a semiconductor the factor \(1/\kappa\) is needed, because the medium weakens the field of the induced charge too.

For a point charge \(Z\) at the origin, write \(\phi=u(r)/r\). Since \(\nabla^2\phi=u''/r\), the equation for \(r>0\) is \(u''=q_s^2u\). The solution that stays finite at large \(r\) is \(u=Ce^{-q_sr}\). Close to the charge the potential must approach \(Z/(\kappa r)\), so \(C=Z/\kappa\) and

\[
\phi(r)=\frac{Z}{\kappa r}e^{-q_sr}.
\]

The length \(1/q_s\) is the screening length.

### (b) The density derivative

With two spins, the number of states per volume between \(k\) and \(k+dk\) is

\[
2\,\frac{4\pi k^2dk}{(2\pi)^3}=\frac{k^2dk}{\pi^2}.
\]

From \(k=\sqrt{2mE}\) follows \(dk=\sqrt{m/(2E)}\,dE\), so \(k^2dk=\tfrac12(2m)^{3/2}\sqrt E\,dE\). The density of states is therefore

\[
g(E)=A\sqrt E,\qquad A=\frac{(2m)^{3/2}}{2\pi^2}.
\]

At \(T=0\) the states are filled up to \(E_F\), which gives

\[
n=\tfrac23AE_F^{3/2},\qquad E_F=\frac{k_F^2}{2m},\qquad k_F=(3\pi^2n)^{1/3}.
\]

Dividing \(g(E_F)=AE_F^{1/2}\) by this \(n\) gives \(g(E_F)=3n/(2E_F)\).

At finite temperature \(n=\int_0^\infty g f\,dE\) with \(f=1/(e^{(E-\mu)/T}+1)\). Differentiation gives \(\partial f/\partial\mu=-\partial f/\partial E=f(1-f)/T\). Thus

\[
\frac{\partial n}{\partial\mu}=\frac1T\int_0^\infty g f(1-f)\,dE
=\int_0^\infty g'f\,dE .
\]

The second form comes from integrating \(-g\,\partial f/\partial E\) by parts. The boundary term vanishes because \(g(0)=0\) and \(f\) decays exponentially at high energy.

Now set \(y=E/T\), \(\eta=\mu/T\), \(t=T/T_F\) with \(T_F=E_F\), and define

\[
I_+=\int_0^\infty\frac{y^{1/2}\,dy}{e^{y-\eta}+1},\qquad
I_-=\int_0^\infty\frac{y^{-1/2}\,dy}{e^{y-\eta}+1}.
\]

Then \(n=AT^{3/2}I_+\). Equating this to \(\tfrac23AE_F^{3/2}\) gives the condition that fixes \(\eta\):

\[
I_+(\eta)=\tfrac23t^{-3/2}.
\]

Since \(g'=A/(2\sqrt E)\), the derivative is \(\partial n/\partial\mu=\tfrac12A\sqrt T\,I_-\).

### (c) The two limits

**Cold gas.** For \(T\ll T_F\), the function \(-\partial f/\partial E\) is a narrow peak of unit area at \(E_F\). Hence \(\partial n/\partial\mu\to g(E_F)=3n/(2E_F)\), and \(q_s^2\) tends to the Thomas-Fermi value

\[
q_{TF}^2=\frac{6\pi n}{\kappa E_F}.
\]

Electrons deep below \(E_F\) have no empty states nearby, so the response is set by the states at the Fermi energy.

For the correction, take a smooth function \(H(E)\) and expand it about \(\mu\). The peak is even in \(E-\mu\), so odd terms drop out. With \(x=(E-\mu)/T\), its second moment is \(T^2\) times

\[
\int_{-\infty}^{\infty}\frac{x^2e^x}{(e^x+1)^2}dx
=4\int_0^\infty\frac{x\,dx}{e^x+1}
=4\sum_{j=1}^\infty\frac{(-1)^{j+1}}{j^2}=\frac{\pi^2}{3}.
\]

The first equality uses evenness and integration by parts; the second expands \(1/(e^x+1)\) in powers of \(e^{-x}\). Extending the lower limit to \(-\infty\) costs an exponentially small error. Therefore

\[
\int_0^\infty H\left(-\frac{\partial f}{\partial E}\right)dE
=H(\mu)+\frac{\pi^2T^2}{6}H''(\mu)+\dots
\]

The choice \(H=\tfrac23AE^{3/2}\), whose derivative is \(g\), gives the density after one integration by parts. The choice \(H=g\) gives its derivative:

\[
n=\tfrac23A\mu^{3/2}\left[1+\frac{\pi^2T^2}{8\mu^2}\right],\qquad
\frac{\partial n}{\partial\mu}=A\mu^{1/2}\left[1-\frac{\pi^2T^2}{24\mu^2}\right].
\]

Fixed \(n\) requires \(\mu=E_F(1-\pi^2t^2/12)\) to this order, so \(\mu^{1/2}=E_F^{1/2}(1-\pi^2t^2/24)\). The shift of \(\mu\) and the smearing contribute equally, and

\[
\frac{q_s^2}{q_{TF}^2}=\frac{\sqrt t\,I_-}{2}=1-\frac{\pi^2}{12}t^2+\dots
\]

The first equality is \(\tfrac12A\sqrt T\,I_-\) divided by \(A\sqrt{E_F}\), and holds at any temperature.

**Hot gas.** As \(t\to\infty\) the density condition makes \(I_+\) small, so \(z=e^\eta\) is small and \(f\ll1\) at every energy. Then \(f(1-f)\simeq f\), which gives \(\partial n/\partial\mu\to n/T\) and the Debye value

\[
q_D^2=\frac{4\pi n}{\kappa T}.
\]

Here the exclusion principle no longer matters, and every electron responds through its Boltzmann factor.

For the correction, expand \(f=ze^{-y}-z^2e^{-2y}+\dots\). Using \(\int_0^\infty y^{1/2}e^{-jy}dy=\sqrt\pi/(2j^{3/2})\) and \(\int_0^\infty y^{-1/2}e^{-jy}dy=\sqrt{\pi/j}\),

\[
I_+=\frac{\sqrt\pi}{2}\left(z-\frac{z^2}{2\sqrt2}\right),\qquad
I_-=\sqrt\pi\left(z-\frac{z^2}{\sqrt2}\right).
\]

Dividing \(\tfrac12A\sqrt T\,I_-\) by \(n/T=A\sqrt T\,I_+\) gives

\[
\frac{q_s^2}{q_D^2}=\frac{I_-}{2I_+}=1-\frac{z}{2\sqrt2}+\dots
\]

To leading order the density condition is \(\tfrac12\sqrt\pi\,z=\tfrac23t^{-3/2}\), so \(z=4t^{-3/2}/(3\sqrt\pi)\) and

\[
\frac{q_s^2}{q_D^2}=1-\frac{\sqrt2}{3\sqrt\pi}\,t^{-3/2}+\dots
\]

### (d) Below both limits, and falling

Both corrections are negative. This holds at every finite \(T>0\), not just near the ends.

The Debye bound is immediate: \(f(1-f)<f\), so \(\partial n/\partial\mu<n/T\) and \(q_s^2<q_D^2\).

For the Thomas-Fermi bound, let \(\theta\) be the zero-temperature occupation, equal to 1 below \(E_F\) and 0 above. It holds the same density as \(f\). Because \(g'=g/(2E)\), low energies carry more weight in \(\int g'f\,dE\). Consider

\[
\int_0^\infty g\left[\frac1{2E}-\frac1{2E_F}\right](\theta-f)\,dE>0 .
\]

Below \(E_F\) both the bracket and \(\theta-f\) are positive; above it both are negative. The constant \(1/(2E_F)\) multiplies \(\int g(\theta-f)dE=0\) and drops out. What remains says \(g(E_F)-\partial n/\partial\mu>0\), hence \(q_s^2<q_{TF}^2\).

The same argument compares two temperatures \(T_1<T_2\) with occupations \(f_1,f_2\) of equal density. The arguments \((E-\mu_1)/T_1\) and \((E-\mu_2)/T_2\) are straight lines of different slope, so they meet at one energy \(E^*\). This must be positive, since otherwise \(f_1-f_2\) would have one sign throughout the band and the densities would differ. The colder line is steeper, so \(f_1>f_2\) below \(E^*\) and \(f_1<f_2\) above. Replacing \(E_F\) by \(E^*\) and \(\theta-f\) by \(f_1-f_2\) in the integral shows that the hotter gas has the smaller \(\partial n/\partial\mu\).

So \(q_s^2\) falls steadily with \(T\). It interpolates in the sense that it joins the two limits, but it does not lie between them. The limiting formulas meet when \(3/(2E_F)=1/T\), at \(T=2T_F/3\). There \(q_s^2\) is 0.680 times their common value, so using either formula would overestimate it by 47%.

### (e) GaAs from 4 to 300 K

The density is \(1.4818\times10^{-8}\) bohr\(^{-3}\). This gives \(k_F=7.599\times10^{-3}\) bohr\(^{-1}\), \(E_F=4.309\times10^{-4}\) hartree and \(T_F=136\) K. The limiting formulas meet at 91 K, inside the range asked for. The Thomas-Fermi value is

\[
q_{TF}^2=\frac{6\pi(1.4818\times10^{-8})}{12.9\,(4.309\times10^{-4})}
=5.025\times10^{-5}\ \text{bohr}^{-2}.
\]

Take 77 K as a sample. Then \(t=0.5659\), and the density condition is

\[
I_+=\tfrac23(0.5659)^{-3/2}=1.566 .
\]

Its numerical solution is \(\eta=1.179\), for which \(I_-=1.962\). Therefore

\[
\frac{q_s^2}{q_{TF}^2}=\frac{\sqrt{0.5659}\,(1.962)}{2}=0.738,\qquad
\frac{q_s^2}{q_D^2}=\frac{1.9623}{2(1.56605)}=0.6265,
\]

\[
q_s^2=0.738\,(5.025\times10^{-5})=3.71\times10^{-5}\ \text{bohr}^{-2}.
\]

The screening length is 164 bohr, or 8.7 nm. The other temperatures follow in the same way, with \(q_s^2\) in \(10^{-5}\) bohr\(^{-2}\):

| \(T\) (K) | \(q_s^2/q_{TF}^2\) | \(q_s^2/q_D^2\) | \(q_s^2\) | \(1/q_s\) (nm) |
|---:|---:|---:|---:|---:|
| 4 | 0.999 | 0.044 | 5.02 | 7.5 |
| 20 | 0.980 | 0.216 | 4.93 | 7.5 |
| 77 | 0.738 | 0.627 | 3.71 | 8.7 |
| 150 | 0.493 | 0.816 | 2.48 | 10.6 |
| 300 | 0.280 | 0.925 | 1.41 | 14.1 |

Up to 20 K the gas screens almost as at zero temperature. The Debye formula at 4 K would make \(q_s^2\) about 23 times too large, because it lets all electrons respond when most are blocked by the exclusion principle. At 300 K it is too large by 8% relative to \(q_s^2\), while the Thomas-Fermi formula is too large by a factor of 3.6. The hot expansion gives \(q_s^2/q_D^2=0.919\) at 300 K, close to the full 0.925. Over the whole range the screening length grows by a factor of 1.9.

**Conditions on these values.** Full ionization at 4 K needs a doping on the metallic side. With the effective Bohr radius \(a^*=\kappa/m=192.5\) bohr, \(n^{1/3}a^*=0.47\), above the rough threshold of 0.25. At much lower doping, carriers would freeze onto the donors at low temperature, and \(n\) could not be held fixed.

The potential must also vary slowly. For free electrons in a static potential of wavevector \(q\), write the electron's potential energy as \(-\phi_q e^{i\mathbf q\cdot\mathbf r}\) plus its complex conjugate. To first order the state \(\mathbf k\) acquires the amplitudes \(\phi_q/(E_{\mathbf k+\mathbf q}-E_{\mathbf k})\) on \(\mathbf k+\mathbf q\) and \(\phi_q^*/(E_{\mathbf k-\mathbf q}-E_{\mathbf k})\) on \(\mathbf k-\mathbf q\), while its energy and occupation are unchanged. The \(e^{i\mathbf q\cdot\mathbf r}\) part of its density, relative to the unperturbed density of the state, is \(\phi_q[1/(E_{\mathbf k+\mathbf q}-E_{\mathbf k})+1/(E_{\mathbf k-\mathbf q}-E_{\mathbf k})]\). Weight this by \(f(E_{\mathbf k})\), sum over \(\mathbf k\) and both spins, and shift \(\mathbf k\) by \(-\mathbf q/2\) in the first term and by \(+\mathbf q/2\) in the second. This replaces \(\partial n/\partial\mu\) by the Lindhard response

\[
2\int\frac{d^3k}{(2\pi)^3}\,
\frac{f(E_-)-f(E_+)}{E_+-E_-},\qquad
E_\pm=\frac{|\mathbf k\pm\mathbf q/2|^2}{2m}.
\]

As \(q\to0\) the quotient becomes \(-\partial f/\partial E\), and the result of (b) returns. At 77 K and \(q=q_s\) the response is 0.924 of its \(q\to0\) value. The local theory uses the \(q\to0\) value at every wavevector, so at \(q=q_s\) it exceeds the Lindhard response by 8% of that response (\(1/0.924=1.08\)). A point charge contains all wavevectors, so the exponential form of (a) is only approximate for it. In the cold gas the Lindhard response changes sharply near \(q=2k_F\), which adds an oscillating tail (Friedel oscillations) to the potential; at 4 K this tail outlasts the exponential several screening lengths from the charge.

Finally, the potential must be weak. For a unit charge at 77 K, the linear formula at \(r=1/q_s\) gives

\[
\phi=\frac{e^{-1}}{12.9\,(164.2)}=1.74\times10^{-4}\ \text{hartree}.
\]

Since \(T=2.44\times10^{-4}\) hartree, \(\delta n/n=(q_s^2/q_D^2)\,\phi/T=0.45\). This is not small. The value of \(q_s\) describes the response to weak potentials, but the linear profile around a single donor is a rough estimate at this distance. Closer in, \(\phi/T\) grows and the linear relation between \(\delta n\) and \(\phi\) fails more strongly. In this model the potential itself still approaches the bare \(Z/(\kappa r)\) at the charge. The local density there grows only as \(\phi^{3/2}\), that is, as \(r^{-3/2}\), so the induced charge within a distance \(r\) vanishes as \(r^{3/2}\).

The average potential is itself an approximation, best justified when many electrons share a screening length. Here a sphere of radius \(1/q_s\) holds \(4\pi n/(3q_s^3)\) electrons: about 0.2 at 4 K, 0.3 at 77 K and 1.2 at 300 K. The table therefore gives the values of the mean-field model with a uniform background. In a real crystal, the separate donors and the correlated motion of the electrons can change them.

## Variation 1: the same reduced temperature at 300 K

**Question.** At which doping does GaAs at 300 K have the same ratios as the sample at 77 K, and what is its screening length?

**Solution.** Both ratios depend on \(t\) alone, so \(T_F\) must rise by the factor \(300/77=3.896\), to 530 K. Since \(T_F\propto n^{2/3}\),

\[
n=10^{17}\,(3.896)^{3/2}\ \mathrm{cm^{-3}}=7.7\times10^{17}\ \mathrm{cm^{-3}} .
\]

At fixed \(t\), \(q_s^2\propto n/E_F\propto n^{1/3}\propto T_F^{1/2}\). Thus

\[
q_s^2=(3.71\times10^{-5})\sqrt{3.896}=7.3\times10^{-5}\ \text{bohr}^{-2},
\]

and \(1/q_s\) is 117 bohr, or 6.2 nm. At this doping neither limiting formula is good even at room temperature. The electrons also reach higher in the band, so the parabolic form is a more demanding assumption: a band \(E(1+\alpha E)=k^2/(2m)\) with \(\alpha\) about 0.64 eV\(^{-1}\) raises \(q_s^2\) by about 4% here, against about 1% for the entries of the table.

## Variation 2: exchange at zero temperature

**Question.** How does exchange, treated to first order in the interaction, change \(q_s^2\) at \(T=0\)?

**Solution.** The argument of (a) needs the uniform gas's \(\mu(n)\), which may include exchange. The average Coulomb energy is already in \(\phi\) and must not be counted again.

An electron at the Fermi surface exchanges with all occupied states of its own spin. The interaction in wavevector space is \(4\pi/(\kappa p^2)\), with \(\mathbf p\) the difference of the two wavevectors, so the energy shift is

\[
\Sigma=-\int_{\rm occ}\frac{d^3p}{(2\pi)^3}\frac{4\pi}{\kappa p^2}.
\]

Place the origin of \(\mathbf p\) at the electron's own wavevector, on the surface of the Fermi sphere. Along a direction at angle \(\vartheta\) to the inward normal, the sphere extends from \(p=0\) to \(2k_F\cos\vartheta\). With \(c=\cos\vartheta\),

\[
\int_{\rm occ}\frac{d^3p}{p^2}=2\pi\int_0^1 2k_Fc\,dc=2\pi k_F,
\qquad \Sigma=-\frac{k_F}{\pi\kappa}.
\]

Hence \(\mu=k_F^2/(2m)-k_F/(\pi\kappa)\). Since \(dk_F/dn=k_F/(3n)\),

\[
\frac{d\mu}{dn}=\frac{k_F}{3n}\left(\frac{k_F}{m}-\frac1{\pi\kappa}\right)
=\frac{2E_F}{3n}\left(1-\frac1{\pi k_Fa^*}\right).
\]

Exchange lowers the cost of adding density, so screening becomes stronger:

\[
q_s^2=\frac{q_{TF}^2}{1-1/(\pi k_Fa^*)} .
\]

For the sample in (e), \(1/(\pi k_Fa^*)=0.218\). Only \(\mu(n)\) is of first order here; expanding the quotient itself to first order would give the factor 1.22. Kept as a quotient, the factor is 1.28, giving \(q_s^2=6.4\times10^{-5}\) bohr\(^{-2}\) and a screening length of 6.6 nm instead of 7.5 nm. Correlation is still missing. The size of the change shows that the low-temperature entries in the table are free-electron values, not predictions at the one-percent level. The formula itself fails as \(\pi k_Fa^*\) approaches 1, where the first-order correction is as large as the term it corrects.

The numerical output below gives the inputs and intermediate values to more digits.

## Computed values

```
n-type GaAs: inputs and derived scales
effective mass = 0.067 electron masses
dielectric constant = 12.9 (no unit)
electron density = 1.0e+17 cm^-3
electron density = 1.4818e-08 bohr^-3
one kelvin = 3.16681e-06 hartree
k_F = 7.59874e-03 bohr^-1
E_F = 4.3090e-04 hartree
T_F = 136.07 K
a* = kappa/m = 192.54 bohr
n^(1/3) a* = 0.473 (no unit)
q_TF^2 = 5.0250 x 1e-5 bohr^-2
1/q_TF = 141.07 bohr
Solution of the density condition (no units except T)
  T/K     T/T_F       eta      I_plus    I_minus
    4    0.0294    33.9928   132.26734   11.65650
   20    0.1470     6.6778    11.83035    5.11408
   77    0.5659     1.1794     1.56605    1.96230
  150    1.1024    -0.2032     0.57598    0.93982
  300    2.2048    -1.3896     0.20364    0.37686
Ratios of q_s^2 to the two limiting values (no units except T)
  T/K  q_s^2/q_TF^2  q_s^2/q_D^2
    4       0.9993       0.0441
   20       0.9803       0.2161
   77       0.7381       0.6265
  150       0.4934       0.8158
  300       0.2798       0.9253
Squared wavevectors in 1e-5 bohr^-2; lengths as marked
  T/K    q_s^2     q_D^2   1/q_s (bohr)  1/q_s (nm)
    4    5.0214  113.9571      141.12       7.468
   20    4.9262   22.7914      142.48       7.540
   77    3.7088    5.9198      164.20       8.689
  150    2.4792    3.0389      200.84      10.628
  300    1.4059    1.5194      266.70      14.113
crossover 2 T_F/3 = 90.71 K
q_s^2/q_TF^2 at crossover = 0.6799 (no unit)
cold coefficient pi^2/12 = 0.8225 (no unit)
hot coefficient = 0.2660 (no unit)
cold series, q_s^2/q_TF^2 at 4 K = 0.9993 (no unit)
hot series, q_s^2/q_D^2 at 300 K = 0.9188 (no unit)
Limits of the model (no units)
response at q = q_s over q -> 0, 77 K = 0.9238
exchange share 1/(pi k_F a*), T = 0 = 0.2176
exchange factor on q_s^2, T = 0 = 1.278
```
